# Tunnelling splitting of the azimuthal rotor of nitrogen-down ammonia

## The problem

An ammonia molecule is bound through nitrogen to a platinum atom in the top layer of a Pt(111) surface. It stands upright, and its three hydrogen atoms form a rigid ring that can turn about the surface normal by the azimuth $\phi$. The Hamiltonian is

$$H=-B\frac{d^2}{d\phi^2}+\frac{V_3}{2}(1-\cos3\phi),\qquad B=6.2\ \text{cm}^{-1},\quad V_3=50\ \text{cm}^{-1}.$$

$V_3$ is the barrier height from trough to top. Energies are given in cm$^{-1}$, that is, as energy divided by $hc$. Both $B$ and $V_3$ are given parameters, not computed properties of this surface.

1. Relate $B$ to the geometry and explain why the potential has period $2\pi/3$.
2. Reduce $H$ to independent matrices and find the symmetry of the torsional ground levels.
3. Find the tunnelling splitting $\Delta$ between them.
4. Decide how far the word "tunnelling" is justified, and estimate how sensitive $\Delta$ is to what the model leaves out.

## Hints

**Hint 1.** Exchanging the hydrogens cyclically changes nothing physical. What does this say about $V(\phi+2\pi/3)$?

**Hint 2.** Use the free-rotor functions $e^{im\phi}/\sqrt{2\pi}$. By how much can $\cos3\phi$ change $m$?

**Hint 3.** Three wells supply three low-lying states. Complex conjugation tells you which of them must have equal energy.

**Hint 4.** Start with three basis functions in each matrix. Then eliminate the next functions outward and see whether the energy still moves.

## Full solution

### 1. Inertia and period

The hydrogens lie at distance $r$ from the axis, on which nitrogen sits. The moment of inertia and the rotational constant, here as an energy, are therefore

$$I=3m_{\rm H}r^2,\qquad B=\frac{\hbar^2}{2I}.$$

The given $B$ corresponds to $I=4.515\times10^{-47}$ kg m$^2$ and $r=\sqrt{I/(3m_{\rm H})}=0.0948$ nm. This is the constant for rotation about the threefold axis of the molecule, not for tumbling end over end.

A turn by $2\pi/3$ puts each hydrogen where another one was. Since the hydrogens are identical, $V(\phi+2\pi/3)=V(\phi)$ for an upright rigid ring at any site, whatever the symmetry of the site. The Fourier series of $V$ contains only harmonics whose order is a multiple of three.

The surface decides which of these are present. Around an atop site the first layer of Pt(111) is unchanged by a turn of $\pi/3$. Its contribution then has period $\pi/3$, and its harmonics are of order 6, 12 and so on. The second layer has only threefold symmetry about this site and permits $\cos3\phi$. A less symmetric neighbourhood, such as a nearby adsorbate, permits it too. The given potential thus assumes that such a contribution dominates.

### 2. Matrices and symmetry

The functions $|m\rangle=e^{im\phi}/\sqrt{2\pi}$, with integer $m$, are periodic on the full circle. The kinetic term gives

$$-B\frac{d^2}{d\phi^2}|m\rangle=Bm^2|m\rangle .$$

For the potential, write the cosine as exponentials:

$$-\frac{V_3}{2}\cos3\phi=-\frac{V_3}{4}\left(e^{3i\phi}+e^{-3i\phi}\right).$$

Each exponential shifts $m$ by three. The nonzero matrix elements are

$$H_{mm}=Bm^2+\frac{V_3}{2},\qquad H_{m,m\pm3}=-\frac{V_3}{4}.$$

With the given parameters the constant offset is 25.0 cm$^{-1}$ and the coupling is $-12.5$ cm$^{-1}$.

Since $m$ changes in steps of three, the matrix falls into three blocks, $m=3k+\sigma$ with integer $k$ and $\sigma=0,+1,-1$. A function in block $\sigma$ acquires the factor $e^{2\pi i\sigma/3}$ under $\phi\to\phi+2\pi/3$. Levels with $\sigma=0$ are called A. Because $H$ is real, the complex conjugate of an eigenfunction with $\sigma=+1$ is an eigenfunction with $\sigma=-1$ and the same energy. These levels form degenerate pairs, called E.

The lowest level of all is of type A. To see this, take a real ground-state function $\psi$. The function $|\psi|$ has the same mean energy, so it is also a ground state and satisfies the differential equation. If it vanished at a point, its slope there would vanish as well, because it is smooth and nowhere negative. A solution with zero value and zero slope at one point is zero everywhere, which is excluded. Hence the ground state has no node. It is also unique, since two functions of this kind, each of one sign, cannot be orthogonal. A turn by $2\pi/3$ can then only multiply it by a number, and for a positive function that number must be 1. This is the condition $\sigma=0$.

The torsional ground state in three wells is therefore one A level with an E pair above it. The splitting to be found is

$$\Delta=E_{\rm E}-E_{\rm A}.$$

### 3. The energies

**The A level.** Keep $m=0,\pm3$. The state $|0\rangle$ couples to the even combination

$$|c\rangle=\frac{|3\rangle+|-3\rangle}{\sqrt2},\qquad \langle0|H|c\rangle=\frac{1}{\sqrt2}\left(-\frac{V_3}{4}-\frac{V_3}{4}\right)=-\frac{V_3}{2\sqrt2}.$$

The odd combination has zero coupling to $|0\rangle$. The diagonal energies are $V_3/2$ and $V_3/2+9B$. The lower root of the resulting $2\times2$ matrix is the mean of these energies minus the square root of their squared half-difference plus the squared coupling:

$$E_{\rm A}\approx\frac{V_3}{2}+\frac{9B}{2}-\sqrt{\left(\frac{9B}{2}\right)^2+\frac{V_3^2}{8}}.$$

In cm$^{-1}$,

$$E_{\rm A}\approx25.0+27.9-\sqrt{778.4+312.5}=52.90-33.03=19.87 .$$

**The E level.** In the block $\sigma=1$ keep $m=-2,1,4$. Their diagonal energies are

$$25+4B=49.8,\qquad 25+B=31.2,\qquad 25+16B=124.2\ \text{cm}^{-1}.$$

Let $c_m$ be the components of the eigenvector. The rows for $m=-2$ and $m=4$ give

$$c_{-2}=\frac{12.5\,c_1}{49.8-E},\qquad c_4=\frac{12.5\,c_1}{124.2-E}.$$

Inserting them in the row for $m=1$, $(31.2-E)c_1=12.5(c_{-2}+c_4)$, and dividing by $c_1$ gives

$$31.2-E=\frac{156.25}{49.8-E}+\frac{156.25}{124.2-E}.$$

As $E$ rises towards 31.2, the left side falls to zero while the right side grows, so there is one root below 31.2. It is $E=23.667$: the left side is 7.533 and the right side is $5.979+1.554=7.533$.

With three functions per block, then, $\Delta\approx23.667-19.871=3.796$ cm$^{-1}$.

**More basis functions.** Adding $m=\pm6$ to the A block changes only the denominator belonging to $|c\rangle$. Eliminating the outer functions as before gives

$$25-E=\frac{312.5}{80.8-E-\dfrac{156.25}{248.2-E}}.$$

Here $80.8=25+9B$ and $248.2=25+36B$. The factor $312.5=2\times156.25$ comes from the two neighbours of $m=0$. The lowest root is $E_{\rm A}=19.817$.

Adding $m=-5$ and $m=7$ to the E block gives likewise

$$31.2-E=\frac{156.25}{49.8-E-\dfrac{156.25}{180.0-E}}+\frac{156.25}{124.2-E-\dfrac{156.25}{328.8-E}},$$

with lowest root $E_{\rm E}=23.472$. For a cut $|k|\le K$ the results, in cm$^{-1}$, are:

| $K$ | $E_{\rm A}$ | $E_{\rm E}$ | $\Delta$ |
|---|---|---|---|
| 1 | 19.87107 | 23.66680 | 3.79573 |
| 2 | 19.81744 | 23.47219 | 3.65475 |
| 3 | 19.81737 | 23.47170 | 3.65433 |
| 4 | 19.81737 | 23.47170 | 3.65433 |

The extra digits serve to show convergence. The answer is

$$\boxed{\Delta=3.65\ \text{cm}^{-1}=0.453\ \text{meV}}$$

**Checking the eigenvectors.** Every row of the matrix must satisfy

$$\left(Bm^2+\frac{V_3}{2}-E\right)c_m=\frac{V_3}{4}(c_{m-3}+c_{m+3}).$$

The A state has $c_0=0.95950$ and $c_{\pm3}=0.19891$. For $m=0$ the left side is $5.18263\times0.95950=4.973$, and the right side is $12.5\times2\times0.19891=4.973$. The E state has $c_1=0.89062$, $c_{-2}=0.43955$ and $c_4=0.11109$. For $m=1$ the two sides are $7.72830\times0.89062=6.883$ and $12.5\times0.55064=6.883$.

**Checking without a basis.** The equation $H\psi=E\psi$ can be integrated over one period $2\pi/3$. This defines a $2\times2$ matrix $M$ that carries $(\psi,\psi')$ from the start of the period to its end. The equation has no first-derivative term, so the Wronskian of two solutions is constant and $\det M=1$. A state in block $\sigma$ requires an eigenvalue $e^{2\pi i\sigma/3}$ of $M$. The other eigenvalue is its inverse, because their product is 1. The sum of the two gives

$$\operatorname{tr}M(E)=2\cos\frac{2\pi\sigma}{3},$$

which is 2 for A and $-1$ for E. Solving these conditions numerically gives 19.81737 and 23.47170 cm$^{-1}$, in agreement with the matrices.

### 4. Is it tunnelling?

Both ground levels lie below the barrier top at 50 cm$^{-1}$. The next level, another E pair at 54.6 cm$^{-1}$, lies above it. At the energies of the ground levels, passage from one well to the next is therefore classically forbidden, and in this sense it is tunnelling.

The barrier is nevertheless low. Near a minimum, $1-\cos3\phi\approx9\phi^2/2$, so $V\approx(9V_3/4)\phi^2$. For $-B\psi''+\kappa\phi^2\psi=E\psi$, the trial form $\psi=e^{-a\phi^2/2}$ gives $\psi''=(a^2\phi^2-a)\psi$. The $\phi^2$ terms cancel if $a=\sqrt{\kappa/B}$, which leaves $E=Ba=\sqrt{B\kappa}$. With $\kappa=9V_3/4$ the harmonic zero-point energy is

$$E_{\rm h}=\frac32\sqrt{BV_3}=26.4\ \text{cm}^{-1},$$

more than half the barrier. This estimate is too high, because the potential flattens away from the minimum: the computed A and E levels lie at 40% and 47% of the barrier height. Even so, the wells are shallow enough that only one state per well lies below the top.

The wavefunction of the A level shows the same. The classical turning points follow from $V(\phi)=E$, or $\cos3\phi=1-2E/V_3$. For A this gives $3\phi=78^\circ$, so the forbidden region, $V>E$, covers $(180-78)/180=57\%$ of the circle. It holds 32% of the probability. For E the forbidden region covers 52% of the circle and holds 20%. These figures need a baseline. A harmonic ground state already has $\operatorname{erfc}(1)=16\%$ of its probability beyond the turning points, and at $V_3=200$ cm$^{-1}$ the values are 19% for A and 18% for E. Only the A level departs clearly from deep-well behaviour.

**The free-rotor limit.** At $V_3=0$ the levels are $Bm^2$ and $\Delta=B$. For a small barrier, second-order perturbation theory lowers a level, for each neighbour above it, by the squared coupling $V_3^2/16$ divided by the energy difference. The state $m=0$ has two neighbours higher by $9B$. The state $m=1$ has neighbours $m=-2$ and $m=4$, higher by $3B$ and $15B$. Thus

$$E_{\rm A}\approx\frac{V_3}{2}-\frac{V_3^2}{16B}\,\frac29,\qquad
E_{\rm E}\approx\frac{V_3}{2}+B-\frac{V_3^2}{16B}\left(\frac13+\frac1{15}\right).$$

The bracket equals $2/5$, and $2/5-2/9=8/45$, so

$$\Delta\approx B-\frac{V_3^2}{16B}\,\frac{8}{45}=B-\frac{V_3^2}{90B}.$$

At 50 cm$^{-1}$ this gives $6.20-4.48=1.72$ cm$^{-1}$, less than half the converged value. The reason is the small gap $3B=18.6$ cm$^{-1}$ between $m=1$ and $m=-2$: the coupling of 12.5 cm$^{-1}$ is not small beside it. The barrier in fact lowers the splitting to 59% of the free-rotor value. The motion is thus better described as hindered rotation than as rare tunnelling between well-separated states.

### 5. Nuclear spin and temperature

Each proton has two spin states, so there are eight in all. Under a cyclic permutation, the all-up and all-down states are unchanged. The three states with one spin down form a cycle, as do the three with one spin up. Each cycle supplies one combination with each of the factors $1$, $e^{2\pi i/3}$ and $e^{-2\pi i/3}$. The numbers of spin states with these factors are therefore 4, 2 and 2.

A cyclic permutation of three protons consists of two exchanges, so the total state must remain unchanged. The rotor factor and the spin factor must multiply to 1. Hence A carries four spin states and each member of the E pair carries two. The total weights of A and of the E pair are equal, and in equilibrium their populations have the ratio $e^{-\Delta/kT}$.

The condition $kT=\Delta$ is met at 5.3 K. At 5 K, 74% of the molecules are in the A level and 26% in the E pair. At 100 K, $kT$ is 69.5 cm$^{-1}$, above the barrier, and the two ground levels together hold only 52%. These populations assume that the spin species can interconvert. If conversion is slow on the time scale of the experiment, the ratio retains a memory of the preparation.

### 6. The model beside the real surface

Ammonia does bind to Pt(111) nitrogen-down at atop sites, and the chosen $B$ is roughly that of the free molecule. The barrier is less certain, and so is its threefold form. On a clean surface a threefold term can come only from the layers below the first, so the 50 cm$^{-1}$ used here is an assumed value, not an estimate for Pt(111). Crude sums of decaying hydrogen–platinum pair energies over four layers (exponentials with decay lengths of 0.03 to 0.1 nm, or $r^{-6}$ and $r^{-12}$) give a threefold amplitude of only 0.3% to 15% of the sixfold one. On a clean surface the sixfold case of the second variation may therefore be closer to the truth, although pair sums cannot settle this. With the other parameter held fixed in each case, the splitting responds as follows:

- $V_3=40$ or $60$ cm$^{-1}$ gives $\Delta=4.29$ or $3.09$ cm$^{-1}$.
- A change of $B$ by $-5\%$ or $+5\%$ gives 3.32 or 3.99 cm$^{-1}$. This indicates the sensitivity to a distorted ring; it is not a calculation of the distortion.
- Adding $(V_6/2)(1-\cos6\phi)$ with $V_6=-10$ or $+10$ cm$^{-1}$ gives 3.77 or 3.53 cm$^{-1}$. This term vanishes at both $\phi=0$ and $\phi=\pi/3$, so the barrier height stays at 50 cm$^{-1}$.

Replacing the threefold form by a sixfold one of the same height, as in the second variation, changes the splitting more than any of the changes listed here. Coupling to tilting of the molecule and broadening by lattice vibrations are not included.

## Variation 1: a barrier four times as high

**Question.** Keep $B$ fixed and raise $V_3$ to 200 cm$^{-1}$. Relate the splitting to hopping between wells.

**Solution.** Diagonalising the same matrices gives $\Delta=0.311$ cm$^{-1}$. Now assign one localised state to each well, with energy $\varepsilon$ and matrix element $-t$ to each of its two neighbours. A combination whose phase advances by $2\pi\sigma/3$ from well to well has the energy

$$E_\sigma=\varepsilon-t\left(e^{2\pi i\sigma/3}+e^{-2\pi i\sigma/3}\right)=\varepsilon-2t\cos\frac{2\pi\sigma}{3}.$$

Thus $E_{\rm A}=\varepsilon-2t$, $E_{\rm E}=\varepsilon+t$ and $\Delta=3t$, so $t=0.104$ cm$^{-1}$.

The splitting has fallen to 8.5% of its value at 50 cm$^{-1}$. A rough exponent for passage through the barrier, with the energy of the level neglected, follows from $V=V_3\sin^2(3\phi/2)$:

$$S=\int_0^{2\pi/3}\sqrt{\frac{V}{B}}\,d\phi=\sqrt{\frac{V_3}{B}}\int_0^{2\pi/3}\sin\frac{3\phi}{2}\,d\phi=\frac43\sqrt{\frac{V_3}{B}}.$$

It rises from 3.79 to 7.57. The factor $e^{-S}$ alone would reduce the splitting to 2.3% of its earlier value. It gives the direction of the change but not its size, since it omits both the level energy and the prefactor.

## Variation 2: a purely sixfold barrier

**Question.** Suppose that only the first platinum layer matters, so that the potential is $(V_6/2)(1-\cos6\phi)$ with $V_6=50$ cm$^{-1}$. Find the splitting between the lowest A and E levels.

**Solution.** The coupling is again $-12.5$ cm$^{-1}$, but it now changes $m$ by six. The neighbours of $m=0$ are higher by $36B$. Those of $m=1$ are $m=-5$ and $m=7$, higher by $24B$ and $48B$. Second-order perturbation theory gives

$$\Delta\approx B-\frac{V_6^2}{16B}\left(\frac1{24}+\frac1{48}-\frac2{36}\right)=B-\frac{V_6^2}{16B}\,\frac1{144}=B-\frac{V_6^2}{2304B}.$$

The result is $6.200-0.175=6.025$ cm$^{-1}$; full diagonalisation gives 6.029 cm$^{-1}$. Perturbation theory works here because the smallest gap, $24B=149$ cm$^{-1}$, is far larger than the coupling.

At the same barrier height, the splitting is thus 6.03 cm$^{-1}$ for a sixfold potential and 3.65 cm$^{-1}$ for a threefold one. Even with $B$ given, the barrier height alone does not fix the splitting. The period of the potential matters, and so does its shape within a period, though more weakly for the sixfold terms added in section 6. The splittings found by diagonalisation are listed in the numerical output below.

## Computed results

```
rotational constant B = 6.2 cm^-1
threefold barrier V3 = 50.0 cm^-1
moment of inertia = 4.515e-47 kg m^2
H distance from axis = 0.0948 nm
diagonal offset V3/2 = 25.0 cm^-1
coupling -V3/4 = -12.5 cm^-1
cut K=1: E_A = 19.87107, E_E = 23.66680, Delta = 3.79573 cm^-1
cut K=2: E_A = 19.81744, E_E = 23.47219, Delta = 3.65475 cm^-1
cut K=3: E_A = 19.81737, E_E = 23.47170, Delta = 3.65433 cm^-1
cut K=4: E_A = 19.81737, E_E = 23.47170, Delta = 3.65433 cm^-1
converged E_A = 19.81737 cm^-1
converged E_E = 23.47170 cm^-1
SPLITTING Delta = 3.6543 cm^-1
SPLITTING Delta = 0.4531 meV
Delta/B = 0.5894
from differential equation: E_A = 19.81737 cm^-1
from differential equation: E_E = 23.47170 cm^-1
A state: c(+-0) = 0.95950
A state: c(+-3) = 0.19891
A state: c(+-6) = 0.01090
A state: c(+-9) = 0.00027
E state: c(1) = 0.89062
E state: c(-2) = 0.43955
E state: c(4) = 0.11109
E state: c(-5) = 0.03519
E state: c(7) = 0.00455
next E pair = 54.630 cm^-1
next two A levels = 79.870, 85.045 cm^-1
forbidden-region probability, A = 0.3191
forbidden-region probability, E = 0.1959
weak-barrier formula for Delta = 1.7197 cm^-1
Delta at V3 = 0 cm^-1: 6.2000 cm^-1
Delta at V3 = 40 cm^-1: 4.2853 cm^-1
Delta at V3 = 60 cm^-1: 3.0883 cm^-1
Delta at V3 = 200 cm^-1: 0.3112 cm^-1
Delta at B = 5.89 cm^-1: 3.3234 cm^-1
Delta at B = 6.51 cm^-1: 3.9895 cm^-1
Delta with V6 = -10 cm^-1 added: 3.7695 cm^-1
Delta with V6 = +10 cm^-1 added: 3.5287 cm^-1
Delta, purely sixfold 50 cm^-1: 6.0293 cm^-1
proton spin weights A, E+, E- = [4, 2, 2]
temperature with kT = Delta: 5.258 K
T = 5 K: kT = 3.475 cm^-1, population A = 0.7410, E pair = 0.2589
T = 100 K: kT = 69.503 cm^-1, population A = 0.2648, E pair = 0.2512
```
